# The Threshold Kick for Reversing an Easy-Axis Antiferromagnet: test program

```python
"""Inertial reversal of an easy-axis antiferromagnet by an impulsive kick.

Result under test: without damping, the Neel vector n = (m1 - m2)/2, at rest
along +z and kicked to angular velocity Omega, reaches -z if and only if
Omega > omega_r = gamma*sqrt(B_A*(2*B_E + B_A)), the resonance frequency.
m1, m2: unit sublattice moments; B_E, B_A: exchange and anisotropy fields (T);
gamma: gyromagnetic ratio (rad/ps/T); phi: angle of n from +z in the xz plane;
mu: common moment component along -y; eps = B_A/(2*B_E + B_A);
alpha: Gilbert damping. Time is in ps. Simulations use the full vector
equations of both sublattices, not the reduced planar equations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ellipk

MU_B = const.physical_constants["Bohr magneton"][0]
GAMMA_SI = 2 * MU_B / const.hbar          # g factor 2
GAMMA = GAMMA_SI * 1e-12


def rates(t, m, exch, anis, alpha=0.0, torque=0.0):
    """Landau-Lifshitz-Gilbert rates plus spin torque polarized along -y."""
    v = [float(a) for a in m]
    out = []
    for own, other in ((v[:3], v[3:]), (v[3:], v[:3])):
        x, y, z = own
        bx, by = -exch * other[0], -exch * other[1]
        bz = -exch * other[2] + anis * z
        px, py, pz = y * bz - z * by, z * bx - x * bz, x * by - y * bx
        qx, qy, qz = y * pz - z * py, z * px - x * pz, x * py - y * px
        f = -GAMMA / (1 + alpha**2)
        out += [f * (px + alpha * qx) + torque * x * y,
                f * (py + alpha * qy) + torque * (y * y - 1),
                f * (pz + alpha * qz) + torque * y * z]
    return np.array(out)


def kicked(mu):
    c = np.sqrt(1 - mu**2)
    return np.array([0.0, -mu, c, 0.0, -mu, -c])


def neel_angle(m):
    return np.arctan2(m[0] - m[3], m[2] - m[5])


def angular_velocity(m, exch, anis):
    d = rates(0, m, exch, anis)
    nx, nz = m[0] - m[3], m[2] - m[5]
    return (nz * (d[0] - d[3]) - nx * (d[2] - d[5])) / (nx**2 + nz**2)


def run(m0, t_end, exch, anis, alpha=0.0, torque=0.0, **options):
    return solve_ivp(rates, (0, t_end), m0, method="DOP853", rtol=1e-10,
                     atol=1e-12, args=(exch, anis, alpha, torque), **options)


def resonance(exch, anis):
    """Largest eigenfrequency of the numerically linearized vector equations."""
    ground, h = kicked(0.0), 1e-3
    columns = [(rates(0, ground + h * e, exch, anis)
                - rates(0, ground - h * e, exch, anis)) / (2 * h)
               for e in np.eye(6)]
    return np.max(np.abs(np.linalg.eigvals(np.array(columns).T).imag))


def reverses(m0, exch, anis, omega):
    y = run(m0, 25 / omega, exch, anis).y
    return np.min((y[2] - y[5]) / 2) < -0.5


def bisect(test, low, high, count=18):
    assert not test(low) and test(high)
    for _ in range(count):
        mid = (low + high) / 2
        if test(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


# Illustrative inputs: resonance and M_SUB are close to those of chromia, Cr2O3,
# but B_E is about half and B_A about twice the values that fit chromia, so the
# barrier, spin current and heating are not estimates for that material
B_E, B_A, ALPHA = 245.0, 0.07, 2e-4
M_SUB, TEMP = 5.8e5, 100.0                # A/m, K
SIDE, THICK = 50e-9, 2e-9                 # m
T_PULSE, T_LONG = 0.2, 1.5                # ps
HALL, RHO, HEAT_CAP = 0.1, 2e-7, 2e6      # -, ohm m, J/(m3 K)
LOW, HIGH = 0.97, 1.03                    # kicks divided by omega_r

# Resonance and threshold, including anisotropy comparable to exchange
threshold_ratio = {}
for exch, anis in ((B_E, B_A), (10.0, 8.0)):
    omega_num = resonance(exch, anis)
    omega_formula = GAMMA * np.sqrt(anis * (2 * exch + anis))
    assert abs(omega_num / omega_formula - 1) < 1e-6
    mu_scale = np.sqrt(anis / (2 * exch + anis))
    mu_found = bisect(lambda q: reverses(kicked(q), exch, anis, omega_num),
                      0.8 * mu_scale, 1.2 * mu_scale)
    measured = angular_velocity(kicked(mu_found), exch, anis)
    threshold_ratio[exch] = measured / omega_num
    assert abs(threshold_ratio[exch] - 1) < 1e-4

    # Planar symmetry and velocity law along a rotating trajectory
    start = kicked(1.1 * mu_scale)
    speed0 = angular_velocity(start, exch, anis)
    path = run(start, 8 / omega_num, exch, anis,
               t_eval=np.linspace(0, 8 / omega_num, 150)).y
    mirror = np.array([-path[0], path[1], -path[2]])
    assert np.max(np.abs(path[3:] - mirror)) < 1e-7
    s2 = np.sin(neel_angle(path))**2
    law = (1 - mu_scale**2 * s2) * (speed0**2 - omega_num**2 * s2)
    actual = np.array([angular_velocity(p, exch, anis) for p in path.T])
    assert np.max(np.abs(actual**2 - law)) < 1e-5 * speed0**2

omega_r = resonance(B_E, B_A)
eps = B_A / (2 * B_E + B_A)
mu_c = np.sqrt(eps)

# Turning angle below threshold
path = run(kicked(LOW * mu_c), 12 / omega_r, B_E, B_A,
           t_eval=np.linspace(0, 12 / omega_r, 4001)).y
turn = np.max(neel_angle(path))
assert abs(turn - np.arcsin(LOW)) < 1e-4


# Time of arrival at -z above threshold
def at_reversal(t, m, *unused):
    return m[0] - m[3]


at_reversal.direction = -1
at_reversal.terminal = True
arrival = {}
for ratio in (HIGH, 1.001):
    sol = run(kicked(ratio * mu_c), 30 / omega_r, B_E, B_A, events=at_reversal)
    arrival[ratio] = sol.t_events[0][0]
    parameter = (1 / ratio**2 - eps) / (1 - eps)
    predicted = 2 * ellipk(parameter) / (ratio * omega_r * np.sqrt(1 - eps))
    assert abs(arrival[ratio] / predicted - 1) < 1e-5

# Finite pulses: angle and velocity at the end of a pulse just strong enough
pulse_result = {}
for length in (T_PULSE, T_LONG):
    def after_pulse(strength):
        return run(kicked(0.0), length, B_E, B_A, torque=strength).y[:, -1]
    strength = bisect(lambda q: reverses(after_pulse(q), B_E, B_A, omega_r),
                      0.3 * mu_c / length, 2 * mu_c / length, 20)
    end = after_pulse(strength)
    angle = neel_angle(end)
    velocity = angular_velocity(end, B_E, B_A) / omega_r
    needed = np.cos(angle) * np.sqrt(1 - eps * np.sin(angle)**2)
    assert abs(velocity - needed) < 1e-4
    pulse_result[length] = (angle, velocity)

# Damping: window of kicks that settle after exactly one reversal
loss = 2 * ALPHA * GAMMA * B_E
g = loss / omega_r


def final_nz(ratio):
    y = run(kicked(ratio * mu_c), 60.0, B_E, B_A, alpha=ALPHA).y[:, -1]
    return (y[2] - y[5]) / 2


window_low = bisect(lambda r: final_nz(r) < 0, 1.0, 1 + 2 * g, 12)
window_high = bisect(lambda r: final_nz(r) > 0, 1 + 2 * g, 1 + 4 * g, 12)
# Terms of second order in g, with logarithms, are left out of the estimates
assert abs(window_low - (1 + g)) < 0.10 * g
assert abs(window_high - (1 + 3 * g)) < 0.15 * 3 * g
assert window_low < HIGH < window_high and final_nz(HIGH) < 0


# Barrier and thermal spread of velocity from the vector energy
def energy(m):
    volume = SIDE**2 * THICK
    return volume * M_SUB * (B_E * np.dot(m[:3], m[3:])
                             - B_A / 2 * (m[2]**2 + m[5]**2))


across = np.array([1.0, 0, 0, -1.0, 0, 0])
barrier = energy(across) - energy(kicked(0.0))
assert abs(barrier / (M_SUB * B_A * SIDE**2 * THICK) - 1) < 1e-8
kT = const.k * TEMP
mu_grid = np.linspace(-mu_c, mu_c, 4001)
weight = np.exp([-(energy(kicked(q)) - energy(kicked(0.0))) / kT
                 for q in mu_grid])
mu_rms = np.sqrt(np.sum(weight * mu_grid**2) / np.sum(weight))
spread = angular_velocity(kicked(mu_rms), B_E, B_A) / omega_r
assert abs(spread / np.sqrt(kT / (2 * barrier)) - 1) < 1e-3
quantum = const.hbar * omega_r * 1e12 / kT

# Drive needed for the stronger kick: angular momentum per area and heating
mu_kick = HIGH * mu_c
spin_area = 2 * M_SUB * THICK * mu_kick / GAMMA_SI
j_spin = spin_area * 2 * const.e / const.hbar / (T_PULSE * 1e-12)
j_charge = j_spin / HALL
field = RHO * j_charge
heating = RHO * j_charge**2 * T_PULSE * 1e-12 / HEAT_CAP

print(f"exchange field B_E = {B_E:.0f} T")
print(f"anisotropy field B_A = {B_A:.2f} T")
print(f"gyromagnetic ratio = {GAMMA:.5f} rad/(ps T)")
print(f"eps = B_A/(2 B_E + B_A) = {eps:.3e}")
print(f"resonance omega_r = {omega_r:.4f} rad/ps")
print(f"resonance frequency = {omega_r / (2 * np.pi) * 1e3:.1f} GHz")
print(f"resonance period = {2 * np.pi / omega_r:.3f} ps")
print(f"threshold canting mu = {mu_c:.5f}")
print(f"simulated threshold/omega_r, example = {threshold_ratio[B_E]:.5f}")
print("strong-anisotropy test fields B_E, B_A = 10, 8 T")
print(f"simulated threshold/omega_r, strong = {threshold_ratio[10.0]:.5f}")
print(f"weak kick Omega/omega_r = {LOW:.2f}")
print(f"weak kick Omega = {LOW * omega_r:.4f} rad/ps")
print(f"weak kick turning angle = {np.degrees(turn):.2f} deg")
print(f"strong kick Omega/omega_r = {HIGH:.2f}")
print(f"strong kick Omega = {HIGH * omega_r:.4f} rad/ps")
print(f"strong kick canting mu = {mu_kick:.5f}")
print(f"strong kick time to reach -z = {arrival[HIGH]:.3f} ps")
print(f"time to reach -z at Omega/omega_r 1.001 = {arrival[1.001]:.3f} ps")
for length, (angle, velocity) in pulse_result.items():
    print(f"pulse {length:.1f} ps: end angle at threshold = "
          f"{np.degrees(angle):.2f} deg")
    print(f"pulse {length:.1f} ps: end velocity/omega_r at threshold = "
          f"{velocity:.4f}")
print(f"Gilbert damping alpha = {ALPHA:.4f}")
print(f"damping rate Gamma = {loss:.5f} rad/ps")
print(f"Gamma/omega_r = {g:.4f}")
print(f"one-reversal window, first order = {1 + g:.4f} to {1 + 3 * g:.4f}")
print(f"one-reversal window, simulated = {window_low:.4f} to {window_high:.4f}")
print(f"damped strong kick: n_z after 60 ps = {final_nz(HIGH):.3f}")
print(f"cell side = {SIDE * 1e9:.0f} nm, thickness = {THICK * 1e9:.0f} nm")
print(f"sublattice magnetization = {M_SUB / 1e3:.0f} kA/m")
print(f"temperature = {TEMP:.0f} K")
print(f"barrier = {barrier / const.e:.3f} eV")
print(f"barrier/kT = {barrier / kT:.1f}")
print(f"thermal rms velocity/omega_r = {spread:.4f}")
print(f"hbar omega_r/kT = {quantum:.4f}")
print(f"spin Hall efficiency = {HALL:.2f}")
print(f"metal resistivity = {RHO * 1e8:.0f} uOhm cm")
print(f"metal heat capacity = {HEAT_CAP / 1e6:.1f} J/(cm3 K)")
print(f"spin current density (charge units) = {j_spin / 1e4:.2e} A/cm2")
print(f"charge current density = {j_charge / 1e4:.2e} A/cm2")
print(f"electric field in metal = {field / 1e8:.4f} MV/cm")
print(f"heating of metal per pulse = {heating:.1f} K")
print("done: every assertion held")
```

Running it gives:

```
exchange field B_E = 245 T
anisotropy field B_A = 0.07 T
gyromagnetic ratio = 0.17588 rad/(ps T)
eps = B_A/(2 B_E + B_A) = 1.428e-04
resonance omega_r = 1.0301 rad/ps
resonance frequency = 164.0 GHz
resonance period = 6.099 ps
threshold canting mu = 0.01195
simulated threshold/omega_r, example = 1.00000
strong-anisotropy test fields B_E, B_A = 10, 8 T
simulated threshold/omega_r, strong = 1.00000
weak kick Omega/omega_r = 0.97
weak kick Omega = 0.9992 rad/ps
weak kick turning angle = 75.93 deg
strong kick Omega/omega_r = 1.03
strong kick Omega = 1.0611 rad/ps
strong kick canting mu = 0.01231
strong kick time to reach -z = 5.357 ps
time to reach -z at Omega/omega_r 1.001 = 8.721 ps
pulse 0.2 ps: end angle at threshold = 5.89 deg
pulse 0.2 ps: end velocity/omega_r at threshold = 0.9947
pulse 1.5 ps: end angle at threshold = 40.32 deg
pulse 1.5 ps: end velocity/omega_r at threshold = 0.7624
Gilbert damping alpha = 0.0002
damping rate Gamma = 0.01724 rad/ps
Gamma/omega_r = 0.0167
one-reversal window, first order = 1.0167 to 1.0502
one-reversal window, simulated = 1.0168 to 1.0528
damped strong kick: n_z after 60 ps = -0.974
cell side = 50 nm, thickness = 2 nm
sublattice magnetization = 580 kA/m
temperature = 100 K
barrier = 1.267 eV
barrier/kT = 147.0
thermal rms velocity/omega_r = 0.0583
hbar omega_r/kT = 0.0787
spin Hall efficiency = 0.10
metal resistivity = 20 uOhm cm
metal heat capacity = 2.0 J/(cm3 K)
spin current density (charge units) = 2.47e+08 A/cm2
charge current density = 2.47e+09 A/cm2
electric field in metal = 0.0493 MV/cm
heating of metal per pulse = 12.2 K
done: every assertion held
```
